# Birkhoff–Gustavson normal form and EBK levels of the Hénon–Heiles system

## A.1 Hamiltonian and premises

Consider two degenerate oscillators of mass $\mu$ and angular frequency $\omega$. Energy is measured in units of $\hbar\omega$, time in $1/\omega$, action in $\hbar$, length in $\rho=\sqrt{\hbar/\mu\omega}$ and momentum in $\hbar/\rho$. In these units the Hénon–Heiles Hamiltonian is

$$H=H_0+\lambda V,\qquad H_0=\tfrac12\left(p_x^2+p_y^2+x^2+y^2\right),\qquad V=x^2y-\tfrac13y^3, \tag{A1}$$

with a real coupling constant $\lambda$. The Poisson bracket is defined by

$$\{f,g\}=\sum_{q=x,y}\left(\frac{\partial f}{\partial q}\frac{\partial g}{\partial p_q}-\frac{\partial f}{\partial p_q}\frac{\partial g}{\partial q}\right),$$

so that $\dot f=\{f,H\}$. The vibrational angular momentum is $L=xp_y-yp_x$.

With $z=x+iy=re^{i\varphi}$ the perturbation is $V=\tfrac13\operatorname{Im}z^3=\tfrac13r^3\sin3\varphi$, which is invariant under rotation by $2\pi/3$. The total potential is therefore at least $r^2/2-|\lambda|r^3/3$, with equality along three directions. This bound has its maximum at $r=1/|\lambda|$, where it equals the saddle energy

$$E_s=\frac{1}{6\lambda^2}. \tag{A2}$$

An orbit that starts inside this radius with energy $E<E_s$ cannot leave the central well. Dividing all coordinates and momenta by $\lambda$ turns (A1) into $\lambda^{-2}$ times the Hamiltonian with unit coupling, so the classical expansion parameter is $\lambda^2E$.

The derivation rests on three premises.

1. The motion lies in the central well, with $E\ll E_s$. All expansions are formal power series in $\lambda$ at fixed actions or quantum numbers, and a symbol such as $O(\lambda^4)$ names the first order omitted.
2. Semiclassical levels are defined by the Einstein–Brillouin–Keller (EBK) rule, applied to the invariant tori of the truncated normal form.
3. Quantum levels are defined by the Rayleigh–Schrödinger series that start from the eigenvalues of $H_0$. This definition does not require bound states of the full potential, which has no lower bound.

## A.2 Circular variables

Introduce the complex amplitudes $a_x=(x+ip_x)/\sqrt2$ and $a_y=(y+ip_y)/\sqrt2$ and their circular combinations

$$a=\frac{a_x-ia_y}{\sqrt2},\qquad b=\frac{a_x+ia_y}{\sqrt2}. \tag{A3}$$

A bar denotes complex conjugation. From $\{x,p_x\}=\{y,p_y\}=1$ it follows that $\{a,\bar a\}=\{b,\bar b\}=-i$, while $a$ and $\bar a$ have zero bracket with $b$ and $\bar b$. The chain rule then gives

$$\{f,g\}=-i\sum_{c=a,b}\left(\frac{\partial f}{\partial c}\frac{\partial g}{\partial\bar c}-\frac{\partial f}{\partial\bar c}\frac{\partial g}{\partial c}\right). \tag{A4}$$

Define the circular actions $I_+=\bar aa$ and $I_-=\bar bb$, and call their sum $J$. Substitution of (A3) yields

$$H_0=I_++I_-=J,\qquad L=I_+-I_-,\qquad z=\bar a+b. \tag{A5}$$

Assign to each monomial in $a,b,\bar a,\bar b$ a *weight* $k$, equal to the number of barred factors minus the number of unbarred ones. By (A4), a polynomial $f_k$ of weight $k$ obeys

$$\{f_k,H_0\}=ik\,f_k. \tag{A6}$$

It thus varies as $e^{ikt}$ along the harmonic motion, and the weight-zero part of a polynomial is its average over one harmonic period. Each term of (A4) multiplies two monomials and removes one barred and one unbarred factor. Weights therefore add under the bracket, and polynomials of degrees $d$ and $d'$ have a bracket of degree $d+d'-2$. The weight of a monomial has the same parity as its degree.

Expanding $V=(z^3-\bar z^3)/6i$ with $z=\bar a+b$ and sorting by weight gives $V=V_3+V_1+V_{-1}+V_{-3}$, where

$$V_3=\frac{\bar a^3-\bar b^3}{6i},\qquad V_1=\frac{\bar a^2b-a\bar b^2}{2i},\qquad V_{-k}=\overline{V_k}. \tag{A7}$$

## A.3 Reduction to normal form

A Hamiltonian $K$ is in Birkhoff–Gustavson normal form if $\{K,H_0\}=0$. By (A6) this means that all its terms have weight zero. Because the two frequencies are equal, the definition admits resonant monomials such as $\bar ab$ as well as functions of the actions.

The normal form is reached by successive canonical transformations. The flow generated by a function $W$ over a parameter interval $\epsilon$ is canonical, and Taylor expansion along this flow transforms any function according to

$$f\;\longmapsto\;f+\epsilon\{f,W\}+\tfrac12\epsilon^2\{\{f,W\},W\}+\dots \tag{A8}$$

After each transformation the new variables are given the names of the old ones.

**First order.** Apply (A8) to $H$ with $\epsilon=\lambda$ and a cubic generator $W_1$:

$$H\longmapsto H_0+\lambda\left(V+\{H_0,W_1\}\right)+\lambda^2\left(\{V,W_1\}+\tfrac12\{\{H_0,W_1\},W_1\}\right)+O(\lambda^3).$$

The first-order term vanishes if $\{W_1,H_0\}=V$. Since $V$ has no part of weight zero, (A6) solves this equation term by term:

$$W_1=\sum_{k=\pm1,\pm3}\frac{V_k}{ik}=-\tfrac13\left[2xy\,p_x+(x^2-y^2)p_y\right]-\tfrac23\left(p_x^2p_y-\tfrac13p_y^3\right). \tag{A9}$$

The Cartesian form follows by inserting (A3) and (A7), and it shows that the generator is real. With $\{H_0,W_1\}=-V$, the coefficient of $\lambda^2$ reduces to the quartic polynomial

$$F=\{V,W_1\}-\tfrac12\{V,W_1\}=\tfrac12\{V,W_1\}.$$

**Second order.** Split $F$ into parts $F_k$ of weights $0,\pm2,\pm4$, and apply (A8) with $\epsilon=\lambda^2$ and $W_2=\sum_{k\ne0}F_k/ik$. The lower orders are unaffected. The coefficient of $\lambda^2$ gains $\{H_0,W_2\}=-\sum_{k\ne0}F_k$, which leaves $F_0$. As weights add, $F_0$ collects the brackets between terms of opposite weight:

$$F_0=\frac12\sum_{k=\pm1,\pm3}\frac{\{V_{-k},V_k\}}{ik}.$$

The terms $k$ and $-k$ are equal by the antisymmetry of the bracket. Hence

$$F_0=-B_1-\tfrac13B_3,\qquad B_k=i\{V_{-k},V_k\}. \tag{A10}$$

**Third order.** By the rule for degrees, the coefficient of $\lambda^m$ is a homogeneous polynomial of degree $m+2$. At $m=3$ the degree is five, so all weights are odd and a third generator removes the whole term. The transformed Hamiltonian is therefore $H_0+\lambda^2F_0+O(\lambda^4)$.

## A.4 The second-order normal form

Since $V_{-k}$ is the conjugate of $V_k$, (A4) turns each $B_k$ into a sum of squared moduli:

$$B_k=\sum_{c=a,b}\left(\left|\frac{\partial V_k}{\partial\bar c}\right|^2-\left|\frac{\partial V_k}{\partial c}\right|^2\right).$$

The nonzero derivatives of $V_3$ are $\partial V_3/\partial\bar a=\bar a^2/2i$ and $\partial V_3/\partial\bar b=-\bar b^2/2i$. Those of $V_1$ are

$$\frac{\partial V_1}{\partial\bar a}=\frac{\bar ab}{i},\qquad\frac{\partial V_1}{\partial\bar b}=-\frac{a\bar b}{i},\qquad\frac{\partial V_1}{\partial a}=-\frac{\bar b^2}{2i},\qquad\frac{\partial V_1}{\partial b}=\frac{\bar a^2}{2i}.$$

Their squared moduli give

$$B_3=\tfrac14\left(I_+^2+I_-^2\right),\qquad B_1=2I_+I_--\tfrac14\left(I_+^2+I_-^2\right). \tag{A11}$$

Inserting these in (A10) yields $F_0=\tfrac16(I_+^2+I_-^2)-2I_+I_-$. From $I_\pm=(J\pm L)/2$ we have $I_+^2+I_-^2=(J^2+L^2)/2$ and $I_+I_-=(J^2-L^2)/4$. The normal form truncated after second order is thus

$$K=I_++I_-+\lambda^2\left[\tfrac16\left(I_+^2+I_-^2\right)-2I_+I_-\right]=J+\frac{\lambda^2}{12}\left(7L^2-5J^2\right). \tag{A12}$$

The absence of resonant monomials from (A12) follows from the threefold symmetry. A rotation by an angle $\chi$ multiplies $a$ by $e^{-i\chi}$ and $b$ by $e^{i\chi}$. It preserves brackets and weights, so for $\chi=2\pi/3$ the generators and the normal form inherit the invariance of $V$. Every monomial of weight zero is a product of powers of $I_\pm$ with $(\bar ab)^s$ or its conjugate, where $s$ is a non-negative integer. The rotation multiplies $(\bar ab)^s$ by $e^{4\pi is/3}$, so invariance requires $s$ to be a multiple of 3. A resonant term then has degree six or more and cannot occur before order $\lambda^4$.

## A.5 Invariant tori and their quantisation

Introduce angles by $a=\sqrt{I_+}\,e^{-i\theta_+}$ and $b=\sqrt{I_-}\,e^{-i\theta_-}$. The real and imaginary parts of $\sqrt2\,a$ and $\sqrt2\,b$ form two canonical pairs,

$$Q_\pm=\sqrt{2I_\pm}\cos\theta_\pm,\qquad P_\pm=-\sqrt{2I_\pm}\sin\theta_\pm,$$

and $(\theta_\pm,I_\pm)$ are the corresponding angle–action variables. Because $K$ is independent of the angles, both actions are conserved. Each pair of positive values $I_+,I_-$ defines an invariant torus, on which the angles advance at the rates

$$\dot\theta_\pm=\frac{\partial K}{\partial I_\pm}=1+\lambda^2\left(\tfrac13I_\pm-2I_\mp\right),\qquad\dot\theta_+-\dot\theta_-=\tfrac73\lambda^2L. \tag{A13}$$

The difference of the Cartesian actions is

$$|a_x|^2-|a_y|^2=2\operatorname{Re}(\bar ab)=2\sqrt{I_+I_-}\,\cos(\theta_+-\theta_-).$$

For $L\ne0$ the $x$ and $y$ oscillators therefore exchange energy at the angular frequency $\tfrac73\lambda^2|L|$. The Cartesian actions are not constants of the motion under $K$, and the tori to be quantised are those of the circular actions.

The EBK rule requires, for each of two independent cycles $\gamma$ on a torus,

$$\oint_\gamma\mathbf p\cdot d\mathbf q=2\pi\left(n_\gamma+\frac{m_\gamma}{4}\right), \tag{A14}$$

where $n_\gamma$ is an integer and $m_\gamma$ is the Maslov index of the cycle. Choose the cycle $\gamma_+$ on which $\theta_+$ increases by $2\pi$ at fixed $\theta_-$, and define $\gamma_-$ likewise. Each is a circle in its own $(Q,P)$ plane, with

$$\oint P_\pm\,dQ_\pm=\int_0^{2\pi}2I_\pm\sin^2\theta_\pm\,d\theta_\pm=2\pi I_\pm.$$

Each circle passes two turning points of $Q_\pm$, so its Maslov index is 2.

These values carry over to the original variables. The map (A3) is unitary and can be joined continuously to the identity through unitary maps, all of which are canonical. The normalising transformations are Hamiltonian flows, which also start from the identity. A canonical map of this kind preserves the action integral of a closed loop. It preserves the Maslov index as well, because an integer that depends continuously on a parameter is constant.

Condition (A14) thus gives $I_\pm=n_\pm+\tfrac12$ with $n_\pm=0,1,2,\dots$ Define

$$n=n_++n_-,\qquad l=n_+-n_-=-n,\,-n+2,\dots,n.$$

Then $J=n+1$ and $L=l$. Both actions are positive for every such state, including those with $l=0$, so each state belongs to a two-dimensional torus. Substitution in (A12) gives the EBK levels

$$E^{\mathrm{EBK}}_{nl}=n+1+\frac{\lambda^2}{12}\left[7l^2-5(n+1)^2\right]. \tag{A15}$$

## A.6 Quantum perturbation theory

Replace the amplitudes by operators with $[a,a^\dagger]=[b,b^\dagger]=1$, all commutators between the two modes being zero. Let $N_+=a^\dagger a$, $N_-=b^\dagger b$ and $\hat I_\pm=N_\pm+\tfrac12$. Then $H_0=N_++N_-+1$, and its eigenvalue $n+1$ belongs to a shell of $n+1$ states $|n,l\rangle$.

The two terms of $z=a^\dagger+b$ commute, so the expansion of $z^3$ involves no choice of ordering. Equation (A7) holds with bars replaced by daggers and with $V_{-k}=V_k^\dagger$. The operator $V_k$ changes $n$ by $k$, so $V$ has no matrix elements within a shell and the first-order shift vanishes.

In degenerate perturbation theory the second-order shifts are the eigenvalues of an effective operator $\lambda^2H^{(2)}$ acting within the shell. A transition out of the shell by $V_k$ has the energy denominator $-k$ and must be reversed by $V_{-k}$. Summing over $k$ and pairing $k$ with $-k$ gives

$$H^{(2)}=-\sum_{k=\pm1,\pm3}\frac{V_{-k}V_k}{k}=-C_1-\tfrac13C_3,\qquad C_k=[V_{-k},V_k]. \tag{A16}$$

This is (A10) with $i\{\,,\}$ replaced by the commutator. Any difference between the two theories at this order must therefore come from the difference between $C_k$ and $B_k$.

**The commutator $C_3$.** Operators of different modes commute, so

$$C_3=\tfrac1{36}\left([a^3,a^{\dagger3}]+[b^3,b^{\dagger3}]\right).$$

Acting on number states,

$$[a^3,a^{\dagger3}]=(N_++1)(N_++2)(N_++3)-N_+(N_+-1)(N_+-2)=9\hat I_+^2+\tfrac{15}4,$$

and the same relation holds for $b$ with $\hat I_-$. Hence

$$C_3=\tfrac14\left(\hat I_+^2+\hat I_-^2\right)+\tfrac5{24}. \tag{A17}$$

**The commutator $C_1$.** Write $V_1=(T-U)/2i$ with $T=a^{\dagger2}b$ and $U=ab^{\dagger2}$. Both $T^\dagger=a^2b^\dagger$ and $U$ are built from the commuting operators $a$ and $b^\dagger$. The cross commutator $[T^\dagger,U]$ and its adjoint therefore vanish, leaving $C_1=\tfrac14([T^\dagger,T]+[U^\dagger,U])$. The first term is

$$[T^\dagger,T]=(N_++1)(N_++2)N_--N_+(N_+-1)(N_-+1)=4\hat I_+\hat I_--\hat I_+^2-\tfrac34.$$

The second follows by exchanging the two modes. Their sum gives

$$C_1=2\hat I_+\hat I_--\tfrac14\left(\hat I_+^2+\hat I_-^2\right)-\tfrac38. \tag{A18}$$

Both commutators are diagonal in the basis $|n,l\rangle$, so no further diagonalisation is needed. Each equals its classical counterpart (A11), evaluated at the EBK actions, plus a constant. By (A16) these constants contribute

$$\tfrac38-\tfrac13\cdot\tfrac5{24}=\tfrac{11}{36}$$

to $H^{(2)}$. The third-order effective operator vanishes, since three odd changes of $n$ cannot add up to zero. The quantum levels are consequently

$$\boxed{E_{nl}=n+1+\frac{\lambda^2}{12}\left[7l^2-5(n+1)^2\right]+\frac{11}{36}\lambda^2+O(\lambda^4).} \tag{A19}$$

Through second order, the EBK value (A15) lies below the quantum value by $11\lambda^2/36$, whatever $n$ and $l$ are.

The ground state provides a direct check. Its density is $e^{-r^2}/\pi$, for which $\langle r^6\rangle=6$ and $\langle V^2\rangle=\tfrac19\cdot\tfrac12\cdot6=\tfrac13$. Of the four operators $V_k$, all but $V_3$ annihilate this state, so the energy denominator is $-3$ and the shift is $-\lambda^2/9$. Equation (A19) gives the same value, since $-\tfrac5{12}+\tfrac{11}{36}=-\tfrac19$.

## A.7 Term values and energy exchange

The constant cancels in every difference of levels. Through second order, EBK quantisation and quantum perturbation theory thus give the same term values,

$$E_{nl}-E_{00}=n-\tfrac5{12}\lambda^2\,n(n+2)+\tfrac7{12}\lambda^2\,l^2. \tag{A20}$$

The fundamental lies at $1-\tfrac23\lambda^2$. Within a shell the energy rises with $|l|$, and states of opposite $l$ are degenerate at this order. The spacing $E_{n,l+2}-E_{nl}=\tfrac73\lambda^2(l+1)$ equals the classical frequency difference in (A13) at the mean angular momentum $L=l+1$.

In the first overtone the states $l=\pm2$ lie above $l=0$ by $\Delta=\tfrac73\lambda^2$. Inverting (A3) gives $a_x^\dagger=(a^\dagger+b^\dagger)/\sqrt2$ and $a_y^\dagger=(a^\dagger-b^\dagger)/i\sqrt2$. Up to overall phases, the states with both quanta in $x$ or both in $y$ are therefore

$$\tfrac12\left(|2,2\rangle+|2,-2\rangle\right)\pm\tfrac1{\sqrt2}|2,0\rangle,$$

with the upper sign for $x$. Under the effective Hamiltonian $H_0+\lambda^2H^{(2)}$, the probability of passing from the first to the second in a time $t$ is

$$\tfrac14\left|e^{-i\Delta t}-1\right|^2=\sin^2\frac{\Delta t}{2}.$$

The transfer is first complete at $t=\pi/\Delta$, or in physical units at

$$\tau=\frac{3\pi}{7\lambda^2\omega}. \tag{A21}$$

## A.8 Illustration: a model of the degenerate stretch of BF₃

Take a central atom of mass $m_{\mathrm B}$ = 11.009 amu bound to three atoms of mass $m_{\mathrm F}$ = 18.998 amu. The bonds are assumed to be equivalent and to lie in a plane along the unit vectors $\mathbf e_1=(0,1)$ and $\mathbf e_{2,3}=(\pm\sqrt3/2,-1/2)$. Each bond extension $s_j$ is assigned the potential $\tfrac12f(s_j^2-\kappa s_j^3)$, with an assumed force constant $f$ = 700 N/m and an assumed cubic parameter $\kappa$ = 2 Å⁻¹. The model has no quartic force constant, and the coordinates and momenta of the symmetric stretch, the bends and the overall rotation are set to zero. All numbers below belong to this model.

The degenerate stretch is described by a two-component coordinate $\mathbf S$ and its momentum $\boldsymbol\Pi$, which determine the bond extensions and bond momenta through

$$s_j=\sqrt{\tfrac23}\;\mathbf e_j\cdot\mathbf S,\qquad\pi_j=\sqrt{\tfrac23}\;\mathbf e_j\cdot\boldsymbol\Pi.$$

Since $\sum_j\mathbf e_j\mathbf e_j^{\mathsf T}$ is $\tfrac32$ times the unit matrix, $\sum_js_j^2=S^2$ and $\sum_j\pi_j^2=\Pi^2$. With the bond directions held at their equilibrium values, outer atom $j$ carries the momentum $\pi_j\mathbf e_j$ and the central atom carries $-\sum_j\pi_j\mathbf e_j=-\sqrt{3/2}\,\boldsymbol\Pi$. The kinetic energy is then $\Pi^2/2\mu$, with

$$\frac1\mu=\frac1{m_{\mathrm F}}+\frac3{2m_{\mathrm B}},\qquad\omega=\sqrt{f/\mu}.$$

Expanding the cubes gives $\sum_js_j^3=-\sqrt{3/2}\,\left(S_x^2S_y-\tfrac13S_y^3\right)$. Setting $\mathbf S=\rho\,(x,y)$ and using $f\rho^2=\hbar\omega$ reduces the model to (A1), with

$$\lambda=\sqrt{\tfrac38}\;\kappa\rho. \tag{A22}$$

The inputs give $\mu$ = 5.29 amu, $\rho$ = 0.0652 Å and $\lambda$ = 0.0799. Energies are converted to wavenumbers with the factor $\omega/2\pi c$ = 1498.05 cm⁻¹, where $c$ is the speed of light. The saddle energy (A2) is 26.1 in units of $\hbar\omega$, so the shell $n=3$ has a harmonic energy of 0.15 times $E_s$. The constant $11\lambda^2/36$ corresponds to 2.92 cm⁻¹.

The table compares (A15) and (A19) with the lowest eigenvalues of the matrix of (A1) in the basis of Cartesian oscillator states with 0 to 9 quanta in each mode. The eigenvalues are assigned in ascending order. All entries are in cm⁻¹, with levels measured from the bottom of the well.

| $n$ | $l$ | EBK, (A15) | Quantum, (A19) | Matrix | Matrix minus (A19) |
|---|---|---|---|---|---|
| 0 | 0 | 1494.07 | 1496.99 | 1496.99 | -0.006 |
| 1 | ±1 | 2985.76 | 2988.68 | 2988.60 | -0.077 |
| 2 | 0 | 4458.34 | 4461.26 | 4461.00 | -0.259 |
| 2 | ±2 | 4480.63 | 4483.55 | 4483.26 | -0.293 |
| 3 | ±1 | 5934.11 | 5937.02 | 5936.37 | -0.654 |
| 3 | ±3, lower | 5978.68 | 5981.60 | 5980.26 | -1.347 |
| 3 | ±3, upper | 5978.68 | 5981.60 | 5981.47 | -0.133 |

The lowest matrix eigenvalue lies 2.91 cm⁻¹ above its EBK value, which agrees with the derived constant to within one percent. Every entry in the last column is smaller in magnitude than that constant. Halving $\lambda$ reduces the largest of them by a factor of 16.8, close to the factor 16 of a term in $\lambda^4$. The pair $l=\pm3$, which is degenerate in (A19), is split by 1.21 cm⁻¹ in the matrix.

By (A20), the fundamental of the model lies at 1491.7 cm⁻¹ in both second-order theories. The first overtone is split by 22.29 cm⁻¹, compared with 22.26 cm⁻¹ from the matrix. By (A21), two quanta placed in one Cartesian component of the stretch pass to the other in $\tau$ = 0.748 ps.